# The non-analytic long-range term in the dynamical matrix of insulators: a program that tests the result

```python
# Gonze-Lee interpolation tested on a harmonic polarizable-ion crystal (eV, angstrom, amu).
# Result under test: C(q->0 along n) = Cbar(0) + (4 pi e2/Vol)(n.Z)(n.Z)/(n.eps.n); the Ewald
# dipole matrix Cdd(Z, eps) carries this jump, so Fourier interpolation of C - Cdd plus Cdd
# recovers the direction-dependent LO-TO splitting. The rest keeps non-analytic O(q)
# (quadrupole Q, polar sites) and O(q^2) terms.
# Symbols: C force-constant matrix (6x6, two atoms), u displacements, p electronic dipoles,
# z bare charges, alpha polarizabilities, Z Born charges (3x6), eps electronic dielectric
# tensor, T dipole kernel -d d phi, phi = 1/(sqrt(det eps) D), D^2 = d.eps^-1.d, lam Ewald
# parameter. "Atomic gauge" has phases exp(iq.d), d = R+tau'-tau; "periodic" has exp(iq.R).
# The exact model uses only vacuum Coulomb sums; Z, eps, Q emerge from it.
import itertools
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.special import erfc

E2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10                     # eV angstrom
MEV = 1e3 * sc.hbar * np.sqrt(sc.e / (1e-20 * sc.atomic_mass)) / sc.e
CM = 1e-3 * sc.e / (sc.h * sc.c * 100)
z, alpha, mass = np.array([1., -1.]), np.array([1.5, 3.]), np.array([60., 30.])
K1, K2 = 2.0, 1.0
I3 = np.eye(3); S = np.vstack([I3, I3]); zd = np.diag(np.repeat(z, 3))
msq = np.sqrt(np.outer(np.repeat(mass, 3), np.repeat(mass, 3)))
nrm = np.linalg.norm

def points(step, radius):
    n = np.ceil(radius / step).astype(int)
    g = np.stack(np.meshgrid(*[np.arange(-m, m + 1) for m in n], indexing='ij'), -1).reshape(-1, 3) * step
    return g[(g ** 2).sum(1) <= radius ** 2]

def gauge(cr, qs):
    t = np.repeat(qs @ cr.tau.T, 3, axis=1)
    return np.exp(1j * (t[:, None, :] - t[:, :, None]))

def ewald(cr, qs, eps, lam=None):
    """Ewald lattice sum of T, atomic gauge, K = 0 omitted."""
    ev = np.linalg.eigvalsh(eps); inv = np.linalg.inv(eps); sd = np.sqrt(np.linalg.det(eps))
    lam = 0.45 * np.sqrt(ev.mean()) if lam is None else lam
    R = points(cr.a3, 6 * np.sqrt(ev[-1]) / lam + nrm(cr.tau[1]))
    H = np.zeros((len(R), 2, 3, 2, 3))
    for k, l in itertools.product(range(2), range(2)):
        d = R + cr.tau[l] - cr.tau[k]; x = lam * d @ inv
        y = lam * np.sqrt(((d @ inv) * d).sum(1)); ok = y > 1e-9; y = np.where(ok, y, 1.0)
        ex = 2 * np.exp(-y ** 2) / np.sqrt(np.pi)
        c1 = (3 * erfc(y) / y ** 3 + ex * (3 / y ** 2 + 2)) / y ** 2
        c2 = erfc(y) / y ** 3 + ex / y ** 2
        h = c1[:, None, None] * x[:, :, None] * x[:, None, :] - c2[:, None, None] * inv
        h[~ok] = 0.0
        H[:, k, :, l, :] = -lam ** 3 / sd * h
    G = points(cr.b3, 12 * lam / np.sqrt(ev[0]) + nrm(qs, axis=1).max())
    gt = G @ cr.tau.T; ph = (gt[:, :, None] - gt[:, None, :]).reshape(-1, 4)
    cs, sn = np.cos(ph), np.sin(ph); out = []
    for i in range(0, len(qs), 256):
        q = qs[i:i + 256]; K = q[:, None, :] + G
        kek = ((K @ eps) * K).sum(2); ok = kek > 1e-20
        w = np.where(ok, np.exp(-kek / (4 * lam ** 2)) / np.where(ok, kek, 1.0), 0.0)
        Kt = K.transpose(0, 2, 1)
        W = (w[:, None, None, :] * Kt[:, :, None, :] * Kt[:, None, :, :]).reshape(-1, len(G))
        rec = (W @ cs + 1j * (W @ sn)).reshape(-1, 3, 3, 2, 2).transpose(0, 3, 1, 4, 2).reshape(-1, 6, 6)
        real = (np.exp(1j * q @ R.T) @ H.reshape(-1, 36)).reshape(-1, 6, 6) * gauge(cr, q)
        out.append(4 * np.pi / cr.vol * rec + real)
    return np.concatenate(out) - 4 * lam ** 3 / (3 * np.sqrt(np.pi) * sd) * np.kron(np.eye(2), inv)

def onsite(X):
    out = np.zeros((6, 6))
    for k in (0, 3):
        out[k:k + 3, k:k + 3] = (X[k:k + 3, :3] + X[k:k + 3, 3:]).real
    return out

class Crystal:
    def __init__(self, a, c, w):
        self.a3 = np.array([a, a, c]); self.b3 = 2 * np.pi / self.a3; self.vol = a * a * c
        self.tau = np.array([[0, 0, 0], [0.5, 0.5, w]]) * self.a3
        self.T0 = ewald(self, np.zeros((1, 3)), I3)[0].real
        cb, Z, eps = self.barred(np.zeros(3))
        self.Cb0, self.Z, self.eps = cb.real, Z.real, eps.real
    def springs(self, qs):
        bonds = []
        for s in itertools.product((0, -1), repeat=3):
            d = self.tau[1] + np.array(s) * self.a3
            bonds += [(0, 3, d, K1), (3, 0, -d, K1)]
        for k, i, s in itertools.product((0, 3), range(3), (1, -1)):
            bonds.append((k, k, s * self.a3[i] * I3[i], K2))
        C = np.zeros((len(qs), 6, 6), complex)
        for k, l, d, kk in bonds:
            nn = kk * np.outer(d, d) / (d @ d)
            C[:, k:k + 3, l:l + 3] -= nn * np.exp(1j * qs @ d)[:, None, None]
            C[:, k:k + 3, k:k + 3] += nn
        return C
    def blocks(self, T, qs):
        A = E2 * (zd @ T @ zd - onsite(zd @ self.T0 @ zd)) + self.springs(qs)
        B = E2 * (T @ zd - onsite(self.T0 @ zd))
        return A, B, E2 * (np.diag(1 / np.repeat(alpha, 3)) + T)
    def exact(self, qs):
        A, B, M = self.blocks(ewald(self, qs, I3), qs)
        return A - B.conj().transpose(0, 2, 1) @ np.linalg.solve(M, B)
    def barred(self, q):
        T = ewald(self, q[None], I3)
        if q @ q > 0:
            T = T - 4 * np.pi / self.vol * np.tile(np.outer(q, q) / (q @ q), (2, 2))
        A, B, M = [X[0] for X in self.blocks(T, q[None])]; Mi = np.linalg.inv(M)
        return A - B.conj().T @ Mi @ B, S.T @ (zd - Mi @ B), I3 + 4 * np.pi * E2 / self.vol * S.T @ Mi @ S
    def dd(self, qs, Z=None):
        Z = self.Z if Z is None else Z
        Zb = np.zeros((6, 6)); Zb[:3, :3] = Z[:, :3]; Zb[3:, 3:] = Z[:, 3:]
        T = ewald(self, np.vstack([np.zeros((1, 3)), qs]), self.eps)
        X = E2 * Zb.T @ T @ Zb
        return X[1:] - onsite(X[0])
    def rest(self, qs):
        return self.exact(qs) - self.dd(qs)

def kernel2(d, eps):
    inv = np.linalg.inv(eps); De = d @ inv; D = np.sqrt((De * d).sum(1))[:, None, None]
    return (inv / D ** 3 - 3 * De[:, :, None] * De[:, None, :] / D ** 5) / np.sqrt(np.linalg.det(eps))

def kernel3(d, eps):
    inv = np.linalg.inv(eps); De = d @ inv; D = np.sqrt((De * d).sum(1))[:, None, None, None]
    t = np.einsum('ab,nc->nabc', inv, De); t = t + t.transpose(0, 1, 3, 2) + t.transpose(0, 3, 2, 1)
    return (3 * t / D ** 5 - 15 * np.einsum('na,nb,nc->nabc', De, De, De) / D ** 7) / np.sqrt(np.linalg.det(eps))

def freq(C):
    lam = np.linalg.eigvalsh(C / msq)
    return MEV * np.sign(lam) * np.sqrt(abs(lam))

def interpolate(cr, Cg, qs):
    """Fourier interpolation (periodic gauge) with shortest-image weights."""
    N = Cg.shape[0]; phi = np.fft.fftn(Cg, axes=(0, 1, 2)).real / N ** 3
    r = np.arange(-N // 2 - 1, N // 2 + 2)
    n = np.stack(np.meshgrid(r, r, r, indexing='ij'), -1).reshape(-1, 3)
    img = np.array(list(itertools.product((-1, 0, 1), repeat=3))) * N * cr.a3
    P = phi[n[:, 0] % N, n[:, 1] % N, n[:, 2] % N].copy()
    for k, l in itertools.product(range(2), range(2)):
        d = n * cr.a3 + cr.tau[l] - cr.tau[k]
        d2 = ((d[:, None, :] + img) ** 2).sum(2); lim = d2.min(1) + 1e-8
        w = ((d ** 2).sum(1) <= lim) / (d2 <= lim[:, None]).sum(1)
        P[:, 3 * k:3 * k + 3, 3 * l:3 * l + 3] *= w[:, None, None]
    keep = abs(P).max((1, 2)) > 0
    return (np.exp(1j * qs @ (n[keep] * cr.a3).T) @ P[keep].reshape(-1, 36)).reshape(-1, 6, 6)

cen, pol, cub = Crystal(4., 4.4, 0.5), Crystal(4., 4.4, 0.6), Crystal(4., 4., 0.5)
print(f"a = 4.0 A, c = 4.4 A, Vol = {cen.vol:.2f} A^3, anion z = 0.5 c (centro), 0.6 c (polar)")
print(f"z = {z} e, alpha = {alpha} A^3, mass = {mass} amu, springs = {K1}, {K2} eV/A^2")
print(f"e^2 = {E2:.5f} eV A, hbar*sqrt(eV/A^2/amu) = {MEV:.4f} meV, 1 meV = {CM:.5f} cm^-1")

# Green function: symbolic derivatives, homogeneous equation, flux
em = sp.Matrix([[30, 5, 2], [5, 20, 3], [2, 3, 40]]) / 10; et = np.array(em, float)
X = sp.symbols('x y z'); v = sp.Matrix(X); phi = 1 / sp.sqrt(em.det() * (v.T * em.inv() * v)[0])
d0 = np.array([[1.1, -0.7, 2.3]]); at = dict(zip(X, d0[0]))
hes = np.array(sp.hessian(phi, X).subs(at), float)
assert abs(hes + kernel2(d0, et)[0]).max() < 1e-12 and abs((et * hes).sum()) < 1e-12
for a, b, c in [(0, 0, 0), (0, 1, 2), (0, 2, 2), (1, 1, 2)]:
    assert abs(float(sp.diff(phi, X[a], X[b], X[c]).subs(at)) - kernel3(d0, et)[0, a, b, c]) < 1e-12
ct, wt = np.polynomial.legendre.leggauss(40); az = np.arange(80) * 2 * np.pi / 80; st = np.sqrt(1 - ct ** 2)
nv = np.stack([np.outer(st, np.cos(az)), np.outer(st, np.sin(az)), np.outer(ct, az * 0 + 1)], -1)
flux = (wt[:, None] * (((nv @ np.linalg.inv(et)) * nv).sum(-1)) ** -1.5).sum() * 2 * np.pi / 80 / np.sqrt(np.linalg.det(et))
assert abs(flux / (4 * np.pi) - 1) < 1e-10
print(f"flux of -eps grad phi / 4pi = {flux / (4 * np.pi):.12f}")

# Ewald against a windowed direct sum, triclinic test tensor
qt = np.array([[0.4, 0.3, 0.35]]) * pol.b3; Rb = points(pol.a3, 124.); direct = np.zeros((6, 6), complex)
for k, l in itertools.product(range(2), range(2)):
    d = Rb + pol.tau[l] - pol.tau[k]; d = d[nrm(d, axis=1) > 1e-9]
    w = 0.5 * erfc((nrm(d, axis=1) - 60.) / 12.) * np.exp(1j * d @ qt[0])
    direct[3 * k:3 * k + 3, 3 * l:3 * l + 3] = (w @ kernel2(d, et).reshape(-1, 9)).reshape(3, 3)
e1, e2 = ewald(pol, qt, et, 0.6)[0], ewald(pol, qt, et, 1.0)[0]
assert abs(e1 - direct).max() < 1e-9 and abs(e1 - e2).max() < 1e-11
print(f"max|T| = {abs(e1).max():.4e}, Ewald-direct = {abs(e1 - direct).max():.1e}, lam 0.6 vs 1.0 = {abs(e1 - e2).max():.1e} A^-3")

# Cubic limit and neutrality
g = 4 * np.pi * alpha.sum() / (3 * cub.vol); ecm = (1 + 2 * g) / (1 - g)
assert abs(cub.eps - ecm * I3).max() < 1e-9 and abs(cub.Z[:, :3] - (ecm + 2) / 3 * I3).max() < 1e-9
print(f"cubic a=c=4 A: eps = {cub.eps[0, 0]:.6f} (Clausius-Mossotti {ecm:.6f}), Z = {cub.Z[0, 0]:.6f} e")
for name, cr in (('centro', cen), ('polar', pol)):
    assert abs(cr.Z[:, :3] + cr.Z[:, 3:]).max() < 1e-10
    print(f"{name}: Zx, Zz = {cr.Z[0, 0]:.5f}, {cr.Z[2, 2]:.5f} e; eps_x, eps_z = {cr.eps[0, 0]:.5f}, {cr.eps[2, 2]:.5f}")

# Rank-one identity at finite q, and the limits at Gamma
qf = np.array([0.13, 0.21, 0.30]) * pol.b3; cb, Zq, eq = pol.barred(qf); vq = qf @ Zq
r1 = abs(pol.exact(qf[None])[0] - cb - 4 * np.pi * E2 / pol.vol * np.outer(vq.conj(), vq) / (qf @ eq @ qf)).max()
assert r1 < 1e-10
dirs = np.array([[0, 0, 1], [1, 0, 0], [1 / 3, 2 / 3, 2 / 3], [0.6, 0, 0.8]]); lim = 0.0
for cr in (cen, pol):
    for n, C in zip(dirs, cr.exact(1e-5 * dirs)):
        na = 4 * np.pi * E2 / cr.vol * np.outer(n @ cr.Z, n @ cr.Z) / (n @ cr.eps @ n)
        lim = max(lim, abs(C - cr.Cb0 - na).max())
assert lim < 5e-4     # O(q) terms at |q| = 1e-5 1/A
print(f"rank-one identity error = {r1:.1e}, Gamma-limit error at 1e-5 1/A = {lim:.1e} eV/A^2")

# Orders of non-analyticity of the rest, in the atomic gauge
h = 2e-4; n = dirs[2]; four = np.vstack([n, I3])
def odd_nonlinear(cr):
    Rr = cr.rest(np.vstack([h * four, -h * four])); L = (Rr[:4] - Rr[4:]) / (2 * h)
    return L[0] - np.einsum('g,gij->ij', n, L[1:])
def quadrupole(cr):
    Xm = np.stack([-(cr.barred(h * e)[1] - cr.barred(-h * e)[1]).imag / (2 * h) for e in I3], 1)
    return Xm + Xm.transpose(1, 0, 2)
Q = quadrupole(pol)
def dq(m):
    a, b = m @ pol.Z, np.einsum('a,g,agj->j', m, m, Q)
    return -0.5j * 4 * np.pi * E2 / pol.vol * (np.outer(a, b) - np.outer(b, a)) / (m @ pol.eps @ m)
pred = dq(n) - sum(n[i] * dq(I3[i]) for i in range(3)); op, oc = odd_nonlinear(pol), odd_nonlinear(cen)
assert nrm(pred) > 1e-3 and nrm(op - pred) < 1e-3 * nrm(pred) and nrm(oc) < 1e-3 * nrm(pred)
assert abs(quadrupole(cen)).max() < 1e-6
for k, nm in ((0, 'cation'), (3, 'anion')):
    print(f"polar Q {nm}: Qz^xx, Qz^zz, Qx^xz = {Q[0, 0, k + 2]:.5f}, {Q[2, 2, k + 2]:.5f}, {Q[0, 2, k]:.5f} e A")
print(f"O(q) non-linearity along (1,2,2)/3: polar {nrm(op):.5f}, from Q {nrm(pred):.5f}, centro {nrm(oc):.1e} eV/A")
pv = np.array([[0, 0, 0], [1, 0, 1], [1, 0, -1], [1, 0, 0], [0, 0, 1.]]); ev = []
for dl in (1e-3, 2e-3):
    Rr = cen.rest(dl * pv); Ev = Rr[1:] - Rr[0]; ev.append((nrm(Ev[0]), (Ev[0] + Ev[1] - 2 * Ev[2] - 2 * Ev[3]) / dl ** 2))
assert abs(ev[1][0] / ev[0][0] - 4) < 5e-3 and nrm(ev[0][1]) > 0.02 and nrm(ev[1][1] - ev[0][1]) < 0.01 * nrm(ev[0][1])
print(f"centro rest: ratio for doubled q = {ev[1][0] / ev[0][0]:.4f}, parallelogram defect = {nrm(ev[0][1]):.4f} eV")

# Dense-grid data and real-space tails. The rest, its decay exponent and the d^-4 law include
# the periodic images of the supercell; the exponent is therefore not that of the infinite crystal.
N = 16; f = np.fft.fftfreq(N); red = np.stack(np.meshgrid(f, f, f, indexing='ij'), -1).reshape(-1, 3)
qd = red * cen.b3; sh = (N, N, N, 6, 6); gc = gauge(cen, qd).conj()
Cex, Cdd = cen.exact(qd) * gc, cen.dd(qd) * gc
phr = np.fft.fftn((Cex - Cdd).reshape(sh), axes=(0, 1, 2)).real / N ** 3
rn = {m: np.hypot(nrm(phr[m, 0, 0, :3, :3]), nrm(phr[m, 0, 0, 3:, 3:])) for m in range(2, 7)}
Z1 = cen.Z[:, :3]
for m in range(2, 7):
    dn = np.sqrt(2) * nrm(E2 * Z1.T @ kernel2(m * 4. * I3[:1], cen.eps)[0] @ Z1)
    print(f"centro, d = {4 * m} A along x, like-atom blocks: dipole {dn:.3e}, rest {rn[m]:.3e} eV/A^2")
slope = np.log(rn[3] / rn[6]) / np.log(2); assert slope > 3.6
print(f"decay exponent of the rest between 12 and 24 A = {slope:.2f}")
php = np.fft.fftn((pol.rest(qd) * gauge(pol, qd).conj()).reshape(sh), axes=(0, 1, 2)).real / N ** 3
img = np.array(list(itertools.product(range(-3, 4), repeat=3))) * N * pol.a3; err = {}
for m in (3, 6):
    got, th = [], []
    for dr, k in itertools.product(((1, 0, 0), (1, 0, 1), (1, 1, 1)), (0, 3)):
        i = m * np.array(dr); b = php[i[0], i[1], i[2], k:k + 3, k:k + 3]; got.append((b - b.T) / 2)
        t = np.einsum('abc,ai,bcj->ij', kernel3(i * pol.a3 + img, pol.eps).sum(0), pol.Z[:, k:k + 3], Q[:, :, k:k + 3])
        th.append(-0.5 * E2 * (t - t.T))
    err[m] = nrm(np.array(got) - np.array(th)) / nrm(np.array(th))
    print(f"polar, {m} cells: antisymmetric rest {nrm(np.array(got)):.3e}, d^-4 law {nrm(np.array(th)):.3e} eV/A^2, rel. dev. {err[m]:.3f}")
assert err[6] < 0.3 and err[6] < err[3]

# Interpolation against the exact dense grid. The largest plain error depends on how close this
# grid comes to Gamma, where it tends to the full LO-TO splitting along z for any coarse grid.
wex = freq(Cex); assert wex[1:].min() > 0; zpe = wex.sum(1).mean() / 2; rms = {}
print(f"exact 16^3: lowest off-Gamma mode {wex[1:].min():.3f} meV, zero-point energy {zpe:.4f} meV/cell")
for Nc in (4, 8):
    s = N // Nc; sub = lambda C: C.reshape(sh)[::s, ::s, ::s]
    Cgl = interpolate(cen, sub(Cex - Cdd), qd) + Cdd
    assert abs(sub(Cgl) - sub(Cex)).max() < 1e-9
    for nm, C in (('plain', interpolate(cen, sub(Cex), qd)), ('Gonze-Lee', Cgl)):
        w = freq(C); rms[nm, Nc] = np.sqrt(((w - wex) ** 2).mean()); dz = w.sum(1).mean() / 2 - zpe
        print(f"{Nc}^3 {nm}: rms {rms[nm, Nc]:.4f}, max {abs(w - wex).max():.4f} meV, ZPE error {dz:+.4f} meV/cell")
        assert nm == 'plain' or abs(dz) < 3e-3 * zpe
assert rms['Gonze-Lee', 4] < 0.5 * rms['plain', 4] and rms['Gonze-Lee', 8] < rms['Gonze-Lee', 4]

# Direction-dependent optical modes at Gamma
mu = mass.prod() / mass.sum(); tx, tz = cen.Cb0[0, 0] / mu, cen.Cb0[2, 2] / mu
sx, sz = [4 * np.pi * E2 * cen.Z[i, i] ** 2 / (cen.vol * mu) for i in (0, 2)]
print(f"mu = {mu:.1f} amu; mu*wT^2 x, z = {mu * tx:.4f}, {mu * tz:.4f} eV/A^2")
print(f"4 pi e2 Z^2/(Vol eps) x, z = {mu * sx / cen.eps[0, 0]:.4f}, {mu * sz / cen.eps[2, 2]:.4f} eV/A^2")
th = np.radians([0, 30, 45, 60, 90]); qs = 1e-4 * np.stack([np.sin(th), 0 * th, np.cos(th)], 1)
c4 = lambda C: C.reshape(sh)[::4, ::4, ::4]
wgl = freq(interpolate(cen, c4(Cex - Cdd), qs) + cen.dd(qs) * gauge(cen, qs).conj())[:, 3:]
Cs = cen.exact(qs); wes = freq(Cs)[:, 3:]; wpl = freq(interpolate(cen, c4(Cex), qs))[:, 3:]
px, pz = np.poly1d([-1, tx]), np.poly1d([-1, tz])
for i, t in enumerate(th):
    pl = (px * pz * cen.eps[0, 0] + pz * sx) * float(np.sin(t) ** 2) + (px * pz * cen.eps[2, 2] + px * sz) * float(np.cos(t) ** 2)
    wr = np.sort(MEV * np.sqrt(np.append(pl.roots.real, tx)))
    assert abs(wr - wes[i]).max() < 1e-3 and abs(wgl[i] - wes[i]).max() < 1e-3
    assert abs(wpl[i] - np.sort(MEV * np.sqrt([tx, tx, tz]))).max() < 1e-3
    print(f"theta {np.degrees(t):2.0f}: exact {np.round(wes[i], 3)}, GL 4^3 {np.round(wgl[i], 3)}, roots {np.round(wr, 3)} meV")
print(f"plain 4^3, every direction: {np.round(wpl[2], 3)} meV")
A, B, M = [Y[0].real for Y in cen.blocks(cen.T0[None], np.zeros((1, 3)))]
Hj = np.block([[A[3:, 3:], B[:, 3:].T], [B[:, 3:], M]]); fj = np.vstack([z[1] * I3, S])
eps0 = I3 + 4 * np.pi * E2 / cen.vol * fj.T @ np.linalg.solve(Hj, fj)
for ax, i, t in ((0, 4, tx), (2, 0, tz)):
    lo = MEV * np.sqrt(np.linalg.eigvalsh((Cs[i] / msq)[np.ix_([ax, ax + 3], [ax, ax + 3])])[-1]); to = MEV * np.sqrt(t)
    assert abs((lo / to) ** 2 - eps0[ax, ax] / cen.eps[ax, ax]) < 1e-5
    print(f"axis {'xyz'[ax]}: TO {to:.3f}, LO {lo:.3f}, split {lo - to:.3f} meV = {CM * to:.1f}, {CM * lo:.1f}, {CM * (lo - to):.1f} cm^-1")
    print(f"axis {'xyz'[ax]}: eps0 = {eps0[ax, ax]:.5f}, eps0/eps = {eps0[ax, ax] / cen.eps[ax, ax]:.5f}, (LO/TO)^2 = {(lo / to) ** 2:.5f}")

# Broken charge neutrality opens an acoustic gap
dZ = 0.02; Zb = cen.Z.copy(); Zb[:, :3] += dZ * I3; q4 = c4(np.arange(N ** 3)[:, None, None] * np.ones((6, 6), int))[..., 0, 0].ravel()
bad = (Cex[q4] - cen.dd(qd[q4], Zb) * gc[q4]).reshape(4, 4, 4, 6, 6)
gap = freq(interpolate(cen, bad, qs[:1]) + cen.dd(qs[:1], Zb) * gauge(cen, qs[:1]).conj())[0, 2]
gth = MEV * np.sqrt(4 * np.pi * E2 * dZ ** 2 / (cen.vol * mass.sum() * eps0[2, 2]))
assert abs(gap / gth - 1) < 0.02     # estimate neglects the O(dZ) change of the optical mode charge
print(f"dZ = {dZ} e: acoustic gap along z {gap:.4f} meV, estimate {gth:.4f} meV, neutral {freq(Cs)[0, 2]:.4f} meV")
print("ALL CHECKS PASSED")
```

Output:

```
a = 4.0 A, c = 4.4 A, Vol = 70.40 A^3, anion z = 0.5 c (centro), 0.6 c (polar)
z = [ 1. -1.] e, alpha = [1.5 3. ] A^3, mass = [60. 30.] amu, springs = 2.0, 1.0 eV/A^2
e^2 = 14.39965 eV A, hbar*sqrt(eV/A^2/amu) = 64.6542 meV, 1 meV = 8.06554 cm^-1
flux of -eps grad phi / 4pi = 1.000000000000
max|T| = 2.9884e-02, Ewald-direct = 1.8e-13, lam 0.6 vs 1.0 = 6.2e-17 A^-3
cubic a=c=4 A: eps = 2.252450 (Clausius-Mossotti 2.252450), Z = 1.417483 e
centro: Zx, Zz = 1.31664, 1.46238 e; eps_x, eps_z = 2.10385, 2.08462
polar: Zx, Zz = 1.36208, 1.37247 e; eps_x, eps_z = 2.12327, 2.04829
rank-one identity error = 1.6e-15, Gamma-limit error at 1e-5 1/A = 5.2e-05 eV/A^2
polar Q cation: Qz^xx, Qz^zz, Qx^xz = -0.58991, 0.58811, -0.42803 e A
polar Q anion: Qz^xx, Qz^zz, Qx^xz = -0.28535, 0.30293, -0.21908 e A
O(q) non-linearity along (1,2,2)/3: polar 1.35437, from Q 1.35437, centro 7.0e-12 eV/A
centro rest: ratio for doubled q = 4.0000, parallelogram defect = 9.2550 eV
centro, d = 8 A along x, like-atom blocks: dipole 8.426e-02, rest 2.320e-02 eV/A^2
centro, d = 12 A along x, like-atom blocks: dipole 2.497e-02, rest 3.991e-03 eV/A^2
centro, d = 16 A along x, like-atom blocks: dipole 1.053e-02, rest 8.707e-04 eV/A^2
centro, d = 20 A along x, like-atom blocks: dipole 5.393e-03, rest 2.625e-04 eV/A^2
centro, d = 24 A along x, like-atom blocks: dipole 3.121e-03, rest 1.067e-04 eV/A^2
decay exponent of the rest between 12 and 24 A = 5.23
polar, 3 cells: antisymmetric rest 2.596e-03, d^-4 law 2.318e-03 eV/A^2, rel. dev. 0.152
polar, 6 cells: antisymmetric rest 1.327e-04, d^-4 law 1.281e-04 eV/A^2, rel. dev. 0.040
exact 16^3: lowest off-Gamma mode 2.652 meV, zero-point energy 77.6298 meV/cell
4^3 plain: rms 0.3225, max 7.0617 meV, ZPE error -0.0494 meV/cell
4^3 Gonze-Lee: rms 0.0156, max 0.0821 meV, ZPE error -0.0029 meV/cell
8^3 plain: rms 0.1228, max 4.8398 meV, ZPE error -0.0053 meV/cell
8^3 Gonze-Lee: rms 0.0007, max 0.0066 meV, ZPE error -0.0000 meV/cell
mu = 20.0 amu; mu*wT^2 x, z = 4.0137, 4.4288 eV/A^2
4 pi e2 Z^2/(Vol eps) x, z = 2.1179, 2.6368 eV/A^2
theta  0: exact [28.964 28.964 38.429], GL 4^3 [28.964 28.964 38.429], roots [28.964 28.964 38.429] meV
theta 30: exact [28.964 29.243 37.858], GL 4^3 [28.964 29.243 37.858], roots [28.964 29.243 37.858] meV
theta 45: exact [28.964 29.565 37.244], GL 4^3 [28.964 29.565 37.244], roots [28.964 29.565 37.244] meV
theta 60: exact [28.964 29.947 36.569], GL 4^3 [28.964 29.947 36.569], roots [28.964 29.947 36.569] meV
theta 90: exact [28.964 30.424 35.799], GL 4^3 [28.964 30.424 35.799], roots [28.964 30.424 35.799] meV
plain 4^3, every direction: [28.964 28.964 30.424] meV
axis x: TO 28.964, LO 35.799, split 6.835 meV = 233.6, 288.7, 55.1 cm^-1
axis x: eps0 = 3.21399, eps0/eps = 1.52767, (LO/TO)^2 = 1.52767
axis z: TO 30.424, LO 38.429, split 8.004 meV = 245.4, 309.9, 64.6 cm^-1
axis z: eps0 = 3.32577, eps0/eps = 1.59539, (LO/TO)^2 = 1.59539
dZ = 0.02 e: acoustic gap along z 0.1198 meV, estimate 0.1198 meV, neutral 0.0060 meV
ALL CHECKS PASSED
```
